Dear Miriam,

The pathway formula for exchange between two high-spin ions,

$$H=J\,\mathbf S_A\!\cdot\!\mathbf S_B,\qquad J=\frac{1}{n_An_B}\sum_{a,b}\left(\frac{4t_{ab}^2}{U_{\rm eff}}-2K_{ab}\right),$$

contains an assumption about the oxygen: it carries electrons from one ion to the other, but never holds two holes itself. In a model of LaFeO$_3$, dropping that assumption more than doubles $J$. Each bond is counted once, and positive $J$ is antiferromagnetic. Here $n_A$ and $n_B$ count the singly occupied orbitals, $t_{ab}$ is the hopping between them through the oxygen, and $K_{ab}$ is their direct exchange integral.

**The model**

Formal charges give Fe$^{3+}$ five 3d electrons. I take both ions as high spin, so $n_A=n_B=5$ and $S=5/2$, and the Fe–O–Fe bond as straight, along $z$. Three d orbitals on each iron then find a partner on the bridging oxygen:

- σ: $3z^2-r^2$ with $p_z$, amplitude $t_\sigma$;
- π: $xz$ with $p_x$, and $yz$ with $p_y$, amplitude $t_\pi$ each.

The other two d orbitals have no partner. I set $K_{ab}=0$ and treat the five d orbitals as degenerate. Two holes in different p orbitals are taken to have no spin-dependent interaction.

It helps to count holes. Each iron has one hole in every d orbital, and the oxygen p shell has none. Moving a hole from iron to oxygen costs $\Delta$. Two holes in the same p orbital repel with energy $U_p$.

**Where the assumption enters**

Let $U$ be the repulsion of two electrons in one d orbital, $U'$ that of antiparallel electrons in different d orbitals, and $U'-J_H$ that of parallel ones. A high-spin d$^5$ ion has ten parallel pairs. Moving one electron across leaves a d$^4$ ion with six parallel pairs and a d$^6$ ion with energy $U+4U'+10(U'-J_H)$. The cost is

$$U_{\rm eff}=U+4U'+16(U'-J_H)-20(U'-J_H)=U+4J_H .$$

This is the one charge excitation whose energy appears in the formula. The oxygen has been absorbed into an effective hopping,

$$t_{ab}=\tau_a\delta_{ab},\qquad \tau_a=\frac{t_a^2}{\Delta},$$

up to a sign that drops out of $t_{ab}^2$. But $\tau_a$ is already second order in $t_a$, so the exchange is fourth order. At that order there is a second route: each iron sends a hole to the oxygen, the two holes meet in the same p orbital, and they return exchanged.

**The correction**

Take one pathway and its two holes, one from each iron. In the singlet, the states even under exchange of the two irons are, in order: one hole on each iron; one hole on the oxygen; two holes on one iron; two holes on the oxygen. In this basis

$$H_s=\begin{pmatrix}0&\sqrt2\,t_a&0&0\\ \sqrt2\,t_a&\Delta&\sqrt2\,t_a&2t_a\\ 0&\sqrt2\,t_a&U_{\rm eff}&0\\ 0&2t_a&0&2\Delta+U_p\end{pmatrix}.$$

In the triplet, the Pauli principle removes the last two states and leaves the upper-left $2\times2$ block. Terms that stay within this block therefore cancel from the singlet–triplet gap. What remains at fourth order is the singlet's excursion into the last two states:

$$J_a=E_t-E_s=\frac{2t_a^2}{\Delta^2}\left(\frac{2t_a^2}{U_{\rm eff}}+\frac{4t_a^2}{2\Delta+U_p}\right)
=4\tau_a^2\left(\frac1{U_{\rm eff}}+\frac1{\Delta+U_p/2}\right).$$

The other holes on the iron do not change these denominators. The first hop leaves one ion untouched and the other with its four remaining hole spins at maximum total spin, so it costs $\Delta$. The last hop, read backwards, does the same. In the middle state, a doubly occupied orbital forms a singlet and the remaining spins on each ion still have maximum total spin. Processes that use two different p orbitals return each hole to its origin with its spin unchanged, so they shift all spin states equally.

The pathway thus contributes $J_a(\mathbf s_{Aa}\cdot\mathbf s_{Ba}-\tfrac14)$. Within $S=5/2$ the five spins of an ion enter symmetrically, so each projects as $\mathbf s_{Aa}\to\mathbf S_A/5$. Hence

$$J=\frac1{25}\sum_a4\tau_a^2\left(\frac1{U_{\rm eff}}+\frac1{\Delta+U_p/2}\right).$$

The first term is the original formula, and the second is the correction. Their ratio is

$$r=\frac{U_{\rm eff}}{\Delta+U_p/2}.$$

It contains no hopping amplitude, so σ and π pathways are enhanced by the same factor $1+r$. It vanishes when $\Delta\to\infty$ at fixed $\tau_a$, which is the limit the original formula takes for granted.

**How large it is**

I use assumed parameters throughout: $U=$ 5 eV, $J_H=$ 0.8 eV, $\Delta=$ 4 eV, $U_p=$ 4 eV, $t_\sigma=$ 1.2 eV and $t_\pi=$ 0.6 eV. They give $U_{\rm eff}=$ 8.20 eV and $\Delta+U_p/2=$ 6.00 eV. The fourth-order contributions to $J$ are:

| Pathway | Original term (meV) | Correction (meV) |
|---|---:|---:|
| σ | 2.53 | 3.46 |
| two π together | 0.316 | 0.432 |
| Sum | 2.84 | 3.89 |

So $r=$ 1.37, and $J$ rises from 2.84 to 6.73 meV. The correction exceeds the term it corrects. The σ share of $J$ stays at 88.9 percent, because both pathways grow by the same factor.

Since $t_\sigma/\Delta=$ 0.300, I also diagonalised $H_s$ for the σ pathway at its full amplitude. The singlet–triplet gap is 106 meV, below the fourth-order value of 150 meV. With the last row and column of $H_s$ deleted, which forbids two holes on the oxygen, the gap falls to 40.8 meV. The relative correction in this two-hole problem is therefore 1.59, even larger than $r$. The fourth-order treatment overstates the gap here, but it does not overstate the relative weight of the oxygen route.

**What this means for your fit**

Suppose you know the $\tau_a$ and extract a repulsion from a measured $J$ with the original formula. At fourth order you would obtain

$$U_{\rm app}=\left(\frac1{U_{\rm eff}}+\frac1{\Delta+U_p/2}\right)^{-1},$$

which is 3.46 eV in this model, instead of 8.20 eV. The fitted value lies below both excitation energies, so it is the energy of neither.

The ratio also tells you when the assumption would be safe. With $U_{\rm eff}$ and $U_p$ as above, the two terms are equal at $\Delta=$ 6.20 eV. To bring the correction down to one tenth of the original term, $\Delta$ would have to reach 80.0 eV. For this model, then, keep the sum over σ and π pathways, but replace $1/U_{\rm eff}$ in every pathway by $1/U_{\rm eff}+1/(\Delta+U_p/2)$.

Yours,
Tomas